\section*{Relativity in the ionization energy of gold and the AuH bond length}

\section*{Question}

Gold is described by 19 explicit electrons, $5s^25p^65d^{10}6s^1$, moving in an effective potential that replaces the nucleus and the 60 electrons of the shells $1s$ to $4f$. Two such potentials are given. The first is fitted to nonrelativistic (NR) all-electron data, the second to scalar-relativistic (SR) data, by the same recipe. Spin--orbit coupling is left out. Equations are in atomic units, with $c$ the speed of light.

The one-electron Hamiltonian acting on angular momentum $l$ is
\begin{equation}
h_l=T-\frac{19}{r}+U_l(r),\qquad T=\frac{p^2}{2}.
\label{h}
\end{equation}
Both potentials start from the published def2 potential. It has a local part $U_{\rm loc}$, felt by every $l$, and additional parts $A_l$ for $l=0,1,2$:
\begin{align*}
U_{\rm loc}&=30.490\,e^{-4.790r^2}+5.171\,e^{-2.395r^2},\\
A_0&=426.847\,e^{-13.205r^2}+37.007\,e^{-6.603r^2}-U_{\rm loc},\\
A_1&=261.200\,e^{-10.452r^2}+26.962\,e^{-5.226r^2}-U_{\rm loc},\\
A_2&=124.791\,e^{-7.851r^2}+16.301\,e^{-3.926r^2}-U_{\rm loc}.
\end{align*}
The fit adds $\delta_{l1}e^{-5r^2}+\delta_{l2}e^{-2r^2}$ for $l=0,1,2$, with strengths in hartree:
\begin{center}
\begin{tabular}{crrrr}
$l$ & NR $\delta_{l1}$ & NR $\delta_{l2}$ & SR $\delta_{l1}$ & SR $\delta_{l2}$\\
0 & 23.115 & 0.404 & $-5.742$ & 0.930\\
1 & 0.379 & 1.535 & $-6.299$ & 0.598\\
2 & $-3.917$ & 0.214 & $-1.760$ & $-0.106$
\end{tabular}
\end{center}

For AuH, Hartree--Fock (HF) and second-order perturbation theory (MP2, with $5s$ and $5p$ uncorrelated) give the following energies in millihartree, each column relative to its value at 1.68~\AA:
\begin{center}
\begin{tabular}{crrrr}
$R$ (\AA) & NR HF & SR HF & NR MP2 & SR MP2\\
1.38 & 50.570 & 12.741 & 34.937 & $-2.381$\\
1.53 & 15.406 & $-2.083$ & 8.268 & $-9.346$\\
1.68 & 0 & 0 & 0 & 0\\
1.83 & $-3.729$ & 10.436 & 1.939 & 16.516\\
1.98 & $-0.664$ & 24.649 & 9.405 & 35.497
\end{tabular}
\end{center}
The gold basis is an uncontracted set of 9 $s$, 8 $p$, 6 $d$ and one $f$ Gaussian shells; hydrogen has the def2-TZVP basis.

\begin{enumerate}
\item[(a)] Find $\Delta U_l=U_l^{\rm SR}-U_l^{\rm NR}$. Where is it attractive for $s$ electrons?
\item[(b)] Derive the scalar-relativistic one-electron Hamiltonian behind the SR reference data, and check its limit $c\to\infty$.
\item[(c)] State how the potentials are fitted, and judge from data outside the fit whether they are a fair pair.
\item[(d)] Compute the $6s$ ionization energy with both potentials.
\item[(e)] Find the four AuH bond lengths and the effect of relativity on them.
\item[(f)] Relate the change in bond length to $\Delta U_l$, and state how far the result can be trusted.
\end{enumerate}

\section*{Model answers}

\subsection*{(a) The difference between the potentials}

For $l=0,1,2$ the full potential is $U_{\rm loc}+A_l$ plus the fitted terms, so $U_{\rm loc}$ cancels. For example,
\begin{equation*}
U_0^{\rm NR}=426.847e^{-13.205r^2}+37.007e^{-6.603r^2}+23.115e^{-5r^2}+0.404e^{-2r^2}.
\end{equation*}
This repulsion is needed because the core orbitals are absent. The bare term $-19/r$ would have its lowest $s$ level at $-19^2/2=-180.5$ hartree, whereas the lowest $s$ level of the model has to represent $5s$.

The published part is common to both potentials. Subtracting the fitted strengths gives
\begin{align}
\Delta U_0&=-28.857\,e^{-5r^2}+0.526\,e^{-2r^2},\nonumber\\
\Delta U_1&=-6.678\,e^{-5r^2}-0.937\,e^{-2r^2},\label{du}\\
\Delta U_2&=+2.157\,e^{-5r^2}-0.320\,e^{-2r^2}.\nonumber
\end{align}
For $l\ge3$ the difference is zero by construction. The $s$ difference changes sign where $28.857\,e^{-3r^2}=0.526$, that is, at
\begin{equation*}
r=\sqrt{\tfrac13\ln(28.857/0.526)}=1.16\ \text{bohr}.
\end{equation*}
It is attractive inside this radius and weakly repulsive outside. The $p$ difference is attractive at all $r$, and the $d$ difference is repulsive near the nucleus and attractive further out.

The kinetic energy in (\ref{h}) is nonrelativistic for both potentials. In the valence calculation, relativity therefore enters through $\Delta U_l$ alone.

\subsection*{(b) The scalar-relativistic reference}

Measure the energy $E$ from the rest energy. The Dirac equation for the upper and lower components $\varphi$ and $\eta$ is
\begin{equation*}
V\varphi+c\,\boldsymbol\sigma\!\cdot\!\mathbf p\,\eta=E\varphi,\qquad
c\,\boldsymbol\sigma\!\cdot\!\mathbf p\,\varphi+(V-2c^2)\eta=E\eta .
\end{equation*}
Write $\eta=\boldsymbol\sigma\!\cdot\!\mathbf p\,\chi/(2c)$ and multiply the second equation from the left by $\boldsymbol\sigma\!\cdot\!\mathbf p/(2c)$. Since $(\boldsymbol\sigma\!\cdot\!\mathbf p)^2=p^2=2T$,
\begin{equation}
V\varphi+T\chi=E\varphi,\qquad
T\varphi+\Big(\frac{W}{4c^2}-T\Big)\chi=E\,\frac{T}{2c^2}\,\chi ,
\label{dirac}
\end{equation}
with $W=\boldsymbol\sigma\!\cdot\!\mathbf p\,V\,\boldsymbol\sigma\!\cdot\!\mathbf p$. The identity $(\boldsymbol\sigma\!\cdot\!\mathbf A)(\boldsymbol\sigma\!\cdot\!\mathbf B)=\mathbf A\!\cdot\!\mathbf B+i\boldsymbol\sigma\!\cdot\!(\mathbf A\times\mathbf B)$, with $\mathbf A=\mathbf p$ and $\mathbf B=V\mathbf p$, gives for a central potential
\begin{equation*}
W=\mathbf p\!\cdot\!V\mathbf p+\boldsymbol\sigma\!\cdot\!(\nabla V\times\mathbf p)
=\mathbf p\!\cdot\!V\mathbf p+\frac{1}{r}\frac{dV}{dr}\,\boldsymbol\sigma\!\cdot\!\mathbf L .
\end{equation*}
The scalar-relativistic approximation drops the last term, which is the spin--orbit coupling.

In an orthonormal basis, let the electronic solutions of (\ref{dirac}) define a matrix $X$ by $\chi=X\varphi$. Add to the first equation the second one multiplied from the left by $X^\dagger$:
\begin{align*}
L\varphi&=E\tilde S\varphi,\qquad \tilde S=1+\frac{X^\dagger TX}{2c^2},\\
L&=V+TX+X^\dagger T-X^\dagger TX+\frac{X^\dagger WX}{4c^2}.
\end{align*}
The matrix $\tilde S$ is the norm of both components together, because $\langle\eta|\eta\rangle=\langle\chi|p^2|\chi\rangle/(4c^2)=\langle\chi|T|\chi\rangle/(2c^2)$. With $\psi=\tilde S^{1/2}\varphi$ the equation becomes an ordinary eigenvalue problem,
\begin{equation}
h^{\rm SR}\psi=E\psi,\qquad h^{\rm SR}=\tilde S^{-1/2}L\,\tilde S^{-1/2}.
\label{x2c}
\end{equation}
This is the spin-free one-electron X2C Hamiltonian. Here $V=-79/r$, and the electron repulsion is added in its nonrelativistic form, which is an approximation.

For $c\to\infty$ at fixed basis, the second equation in (\ref{dirac}) becomes $T\varphi-T\chi=0$. Hence $X=1$, $\tilde S=1$ and $L=V+T+T-T=V+T$, the nonrelativistic operator. The two sets of reference data then coincide, and so do the two potentials.

For a single $s$ electron in a central potential $\boldsymbol\sigma\!\cdot\!\mathbf L$ gives zero, so nothing is lost by dropping it. The lowest level of (\ref{x2c}) for one electron at $Z=79$ is $-3434.0$ hartree. The Dirac value $c^2[\sqrt{1-Z^2/c^2}-1]$ is $-3434.6$ hartree, a difference of 0.02\% of the level. It comes from the finite Gaussian basis near the nucleus and disappears as steeper functions are added.

\subsection*{(c) The fit and its quality}

All-electron HF energies are computed for gold with the NR and with the SR one-electron Hamiltonian. In open shells the density of each spin is spherically averaged, and the valence atom is treated with the same energy functional. The strengths $\delta_{li}$ are chosen by least squares to reproduce the energies of $5d^{10}6s^1$, $5d^{10}6p^1$, $5d^96s^2$ and $5d^9$ relative to $5d^{10}$. The orbital energies and radii of $5s$, $5p$ and $5d$ in Au$^+$ enter with low weight, and a small penalty restrains large $\delta_{li}$.

Agreement for the fitted states shows that the functional form is flexible enough, but it does not show that the potentials transfer to other situations. For that, quantities outside the fit are needed:
\begin{center}
\begin{tabular}{lrr}
 & NR & SR\\
error, $5d^{10}6s^2$ (eV) & 0.008 & 0.018\\
error, $5d^96s^1$ (eV) & $-0.006$ & $-0.002$\\
$6s$ rms radius, all-electron (bohr) & 3.977 & 3.298\\
$6s$ rms radius, potential (bohr) & 3.974 & 3.298
\end{tabular}
\end{center}
The errors are relative to the all-electron HF energies, with $5d^{10}$ as zero. They are of the order of 0.01 eV for both partners, and the radii agree within 0.1\%. For atomic valence properties at the HF level, the pair is fair.

The $6s$ radius shrinks by $1-3.298/3.977=17\%$. At 3.3 bohr every term of (\ref{du}) is below $10^{-8}$ hartree. The outer part of the orbital therefore contracts although the potential difference acts on the electron much closer to the nucleus.

\subsection*{(d) The ionization energy}

Removing the $6s$ electron leaves Au$^+$ with the closed shell $5d^{10}$. Each state has its own relaxed orbitals, so
\begin{equation*}
I=E(\mathrm{Au}^+,5d^{10})-E(\mathrm{Au},5d^{10}6s^1).
\end{equation*}
With $E=E_{\rm HF}+E_{\rm c}$, MP2 adds the correlation part $E_{\rm c}(\mathrm{Au}^+)-E_{\rm c}(\mathrm{Au})$. Solving the HF and MP2 equations with the two potentials gives, in eV,
\begin{center}
\begin{tabular}{lrrr}
 & HF & correlation part & MP2\\
NR & 5.929 & 0.839 & 6.768\\
SR & 7.677 & 1.214 & 8.891\\
SR $-$ NR & 1.748 & 0.375 & 2.123
\end{tabular}
\end{center}
Relativity raises the ionization energy by about 1.7 eV in HF and 2.1 eV in MP2. The all-electron HF values are 5.930 and 7.678 eV. The potentials reproduce them because this energy was part of the fit. The MP2 values were not fitted, and they are not converged in the basis: with three $f$ shells and one $g$ shell in place of the single $f$ shell, the HF values stay the same, while the MP2 values rise to 6.98 eV (NR) and 9.15 eV (SR) and their difference to about 2.18 eV.

\subsection*{(e) The bond lengths}

Let $t=(R-1.68\,\text{\AA})/(0.15\,\text{\AA})$, so that the five points lie at $t=-2,\dots,2$. Through them passes one quartic,
\begin{equation*}
E(t)=at+bt^2+ct^3+dt^4 ,
\end{equation*}
where $c$ is now a coefficient. Separate the even and odd parts:
\begin{align*}
S_1&=\tfrac12(E_1+E_{-1})=b+d, & S_2&=\tfrac12(E_2+E_{-2})=4b+16d,\\
A_1&=\tfrac12(E_1-E_{-1})=a+c, & A_2&=\tfrac12(E_2-E_{-2})=2a+8c .
\end{align*}
Eliminating $b$ from the first line and $a$ from the second gives
\begin{equation*}
d=\frac{S_2-4S_1}{12},\quad b=S_1-d,\quad c=\frac{A_2-2A_1}{6},\quad a=A_1-c .
\end{equation*}
For the NR HF curve, in millihartree,
\begin{align*}
S_1&=\tfrac12(-3.729+15.406)=5.839, & S_2&=\tfrac12(-0.664+50.570)=24.953,\\
A_1&=\tfrac12(-3.729-15.406)=-9.568, & A_2&=\tfrac12(-0.664-50.570)=-25.617 .
\end{align*}
These give the first row below. The other rows follow in the same way. The stationary point $t_e$ solves
\begin{equation*}
E'(t)=a+2bt+3ct^2+4dt^3=0 .
\end{equation*}
\begin{center}
\begin{tabular}{lrrrrrr}
 & $a$ & $b$ & $c$ & $d$ & $t_e$ & $R_e$ (\AA)\\
NR HF & $-8.487$ & 5.705 & $-1.080$ & 0.133 & 0.967 & 1.825\\
SR HF & 7.354 & 4.011 & $-1.094$ & 0.166 & $-0.693$ & 1.576\\
NR MP2 & $-2.092$ & 4.957 & $-1.073$ & 0.146 & 0.227 & 1.714\\
SR MP2 & 14.085 & 3.400 & $-1.154$ & 0.185 & $-1.181$ & 1.503
\end{tabular}
\end{center}
The second derivative $2b+6ct+12dt^2$ has the discriminant $36c^2-96bd$. It is negative in all four rows, and $d>0$, so each quartic is convex and its one stationary point is a minimum.

The changes in bond length are
\begin{align*}
R_e^{\rm NR}-R_e^{\rm SR}&=1.825-1.576=0.249\ \text{\AA}\quad\text{(HF)},\\
R_e^{\rm NR}-R_e^{\rm SR}&=1.714-1.503=0.211\ \text{\AA}\quad\text{(MP2)}.
\end{align*}
Relativity shortens the bond by roughly 0.25~\AA\ in HF, or 14\% of the NR length, and by about 0.21~\AA\ in MP2. The correlation treated by MP2 shortens both bonds, but the NR bond more (0.111 against 0.073~\AA), which is why the contraction is smaller there.

\subsection*{(f) Origin and reliability}

Connect the two potentials by $U^{\rm NR}+\lambda\,\Delta U$ with $0\le\lambda\le1$, where $\Delta U$ acts on each $l$ around gold as in (\ref{du}). The HF energy is stationary with respect to the orbitals, and the basis does not depend on $\lambda$. The response of the orbitals therefore does not contribute to first order, and $dE/d\lambda=\langle\Delta U\rangle_\lambda$. If the HF solution changes smoothly with $\lambda$, then
\begin{equation}
D(R)\equiv E^{\rm SR}(R)-E^{\rm NR}(R)=\int_0^1\langle\Delta U\rangle_\lambda\,d\lambda .
\label{hf}
\end{equation}
From the HF columns, $D(R)-D(1.68\,\text{\AA})$ at the five distances is
\begin{equation*}
-37.8,\quad -17.5,\quad 0,\quad 14.2,\quad 25.3\ \text{millihartree}.
\end{equation*}
It rises with $R$ over the whole range. At the NR minimum $dE^{\rm NR}/dR=0$, so there $dE^{\rm SR}/dR=dD/dR>0$, and the SR energy falls when the bond is shortened. By (\ref{hf}), the averaged $\langle\Delta U\rangle$ becomes lower as hydrogen approaches gold, and this acts as an additional inward force.

The same relation applies to part (d): the HF rise of $I$ is $D(\mathrm{Au}^+)-D(\mathrm{Au})$, so $\Delta U$ lowers the atom by 1.748 eV more than the ion. The shorter bond and the smaller $6s$ orbital are thus two consequences of one potential difference. These data do not show that the second causes the first, nor do they divide the effect among the $s$, $p$ and $d$ channels.

The following comparisons bear on the reliability of the numbers.
\begin{itemize}
\item \emph{Interpolation.} A quartic in $1/R$ instead of $R$ moves no bond length by more than 0.002~\AA.
\item \emph{Choice of SR potential.} The unmodified published potential, which is itself relativistic, gives 1.586~\AA\ in HF and 1.511~\AA\ in MP2, longer than the SR partner by 0.010 and 0.008~\AA. Its ionization energies are 7.613 and 8.803 eV, lower by 0.06 and 0.09 eV. Used in place of the SR partner, it would give an HF contraction of $1.825-1.586=0.239$~\AA.
\item \emph{Basis.} Three $f$ shells on gold and the cc-pVTZ basis on hydrogen shorten the HF bonds by about 0.002~\AA\ and the MP2 bonds by about 0.007 (NR) and 0.005~\AA\ (SR), as estimated from the energy changes at 1.53 and 1.83~\AA. The contraction moves by about 0.003~\AA\ or less.
\item \emph{Correlation.} Going from HF to MP2 changes the contraction by 0.04~\AA, more than any of the other changes. Higher orders were not computed.
\end{itemize}
The value of roughly 0.25~\AA\ therefore belongs to the HF description. For AuH the $s$, $p$ and $d$ sets of gold were not varied and no $g$ functions were added, both partners share the same potential for $l\ge3$, and the potentials were compared with all-electron data only for the atom and its ions, not for AuH; errors from these sources are not included in the estimates above. The curves hold near the minimum. They should not be continued to dissociation, where a closed-shell HF determinant cannot describe two separate neutral atoms with one unpaired electron each. The numerical check carries out the fits, the atomic calculations and the bond-length calculations.

\section*{Computed values}
\begin{verbatim}
NR potential minus all-electron energies (eV): 0.001 -0.005 -0.011 0.013 0.008 -0.006
SR potential minus all-electron energies (eV): 0.001 -0.000 -0.005 0.005 0.018 -0.002
energy order above: 5d10 6s1, 5d10 6p1, 5d9 6s2, 5d9, 5d10 6s2, 5d9 6s1 (relative to 5d10)
hydrogenlike 1s, Z=79: X2C -3434.001, Dirac -3434.587 hartree
published channel l=-1 (power, exponent, strength), a.u.: (0, 4.78982, 30.490089), (0, 2.39491, 5.171074)
published channel l=0 (power, exponent, strength), a.u.: (0, 13.20510, 426.846679), (0, 6.60255, 37.007083), (0, 4.78982, -30.490089), (0, 2.39491, -5.171074)
published channel l=1 (power, exponent, strength), a.u.: (0, 10.45202, 261.199580), (0, 5.22601, 26.962496), (0, 4.78982, -30.490089), (0, 2.39491, -5.171074)
published channel l=2 (power, exponent, strength), a.u.: (0, 7.85110, 124.790666), (0, 3.92555, 16.300726), (0, 4.78982, -30.490089), (0, 2.39491, -5.171074)
correction exponents beta (bohr^-2): 5.0 2.0
NR delta, l=0 (hartree): 23.11524 0.40405
NR delta, l=1 (hartree): 0.37899 1.53479
NR delta, l=2 (hartree): -3.91669 0.21368
SR delta, l=0 (hartree): -5.74174 0.93032
SR delta, l=1 (hartree): -6.29858 0.59824
SR delta, l=2 (hartree): -1.76002 -0.10617
NR all-electron HF ionization energy (eV): 5.930
NR 6s rms radius, all-electron / potential (bohr): 3.977 / 3.974
SR all-electron HF ionization energy (eV): 7.678
SR 6s rms radius, all-electron / potential (bohr): 3.298 / 3.298
NR potential ionization energy, HF / MP2 (eV): 5.929 / 6.768
SR potential ionization energy, HF / MP2 (eV): 7.677 / 8.891
published potential ionization energy, HF / MP2 (eV): 7.613 / 8.803
relativistic rise of ionization energy, HF / MP2 (eV): 1.748 / 2.123
AuH R=1.38 angstrom, NR HF, NR MP2, SR HF, SR MP2 (hartree): -132.006654 -132.321195 -135.844887 -136.197549
AuH R=1.53 angstrom, NR HF, NR MP2, SR HF, SR MP2 (hartree): -132.041818 -132.347864 -135.859711 -136.204514
AuH R=1.68 angstrom, NR HF, NR MP2, SR HF, SR MP2 (hartree): -132.057224 -132.356132 -135.857628 -136.195168
AuH R=1.83 angstrom, NR HF, NR MP2, SR HF, SR MP2 (hartree): -132.060953 -132.354193 -135.847192 -136.178652
AuH R=1.98 angstrom, NR HF, NR MP2, SR HF, SR MP2 (hartree): -132.057888 -132.346727 -135.832979 -136.159671
NR AuH bond length, HF / MP2 (angstrom): 1.825 / 1.714
SR AuH bond length, HF / MP2 (angstrom): 1.576 / 1.503
published AuH bond length, HF / MP2 (angstrom): 1.586 / 1.511
bond contraction, HF / MP2 (angstrom): 0.249 / 0.211
largest change between interpolations (angstrom): 0.0017
\end{verbatim}
